# Wannier Centres, Berry Phase and Gauge Winding in One Dimension: a program that tests the result

```python
"""
Result under test: for an isolated band in one dimension, the mean position of
the Wannier function w is a*phi/(2 pi), where phi is the band's Berry phase;
a gauge factor exp(-i beta(k)) whose beta winds by 2 pi m moves it by m*a.

Symbols: a lattice constant (nm), G = 2 pi/a, k wavevector (1/nm),
u_k cell-periodic Bloch part, c_m its plane-wave coefficients,
A(k) = i<u_k|d u_k/dk>, phi = integral of A over one Brillouin zone.
Potential energy V(x) = -V1 cos(G x) + V2 sin(2 G x), in eV.
S is the cross-section per chain (nm^2); two electrons fill each cell.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy import constants as const

a, V1, V2, S = 0.5, 6.0, 2.0, 0.25
G = 2 * np.pi / a
e = const.e
kinetic = const.hbar**2 / (2 * const.m_e) / e * 1e18      # eV nm^2
to_uC = e * 1e20                                        # e/nm^2 -> uC/cm^2
M = 10
m_index = np.arange(-M, M + 1)
size = 2 * M + 1


def solve(k, v2=V2, v1=V1):
    """Band energies and plane-wave coefficients at wavevector k."""
    H = np.diag(kinetic * (k + G * m_index)**2).astype(complex)
    H += -0.5 * v1 * (np.eye(size, k=1) + np.eye(size, k=-1))
    H += 0.5j * v2 * (np.eye(size, k=2) - np.eye(size, k=-2))
    return np.linalg.eigh(H)


def smooth_state(k):
    """Lowest band with psi_k(0) real and positive: smooth and periodic."""
    c = solve(k)[1][:, 0]
    s = c.sum()
    assert abs(s) > 0.1
    return c * np.conj(s) / abs(s)


def zone_mesh(n):
    return (-0.5 + (np.arange(n) + 0.5) / n) * G


def loop_phase(n, v2=V2, v1=V1):
    """Berry phase from overlaps of states with random phases."""
    rng = np.random.default_rng(5)
    states = [solve(k, v2, v1)[1][:, 0] * np.exp(2j * np.pi * rng.random())
              for k in zone_mesh(n)]
    last = np.zeros(size, complex)
    last[:-1] = states[0][1:]          # exp(-iGx) times the first state
    states.append(last)
    product = 1.0 + 0j
    for left, right in zip(states[:-1], states[1:]):
        overlap = np.vdot(left, right)
        product *= overlap / abs(overlap)
    return -np.angle(product)


# ---- Wannier functions built in real space --------------------------------
n_k = 400
ks = zone_mesh(n_k)
delta = 1e-3
C = np.array([smooth_state(k) for k in ks])
C_plus = np.array([smooth_state(k + delta) for k in ks])
C_minus = np.array([smooth_state(k - delta) for k in ks])

per_cell = 48
dx = a / per_cell
x = np.arange(-24 * per_cell, 24 * per_cell) * dx
psi = np.exp(1j * np.outer(ks, x)) * (
    C @ np.exp(1j * G * np.outer(m_index, x))) / np.sqrt(a)


def beta(k, winding, wobble):
    return winding * k * a + wobble * (0.8 * np.sin(k * a)
                                       + 0.3 * np.cos(2 * k * a))


def wannier(winding, wobble):
    return np.exp(-1j * beta(ks, winding, wobble)) @ psi / n_k


def centre_width(w):
    rho = abs(w)**2 * dx
    mean = np.sum(x * rho)
    return mean, np.sqrt(np.sum((x - mean)**2 * rho))


def connection_phase(winding, wobble):
    """Integral of A over the zone, A by central differences."""
    g = [np.exp(-1j * beta(q, winding, wobble))[:, None]
         for q in (ks, ks + delta, ks - delta)]
    slope = (g[1] * C_plus - g[2] * C_minus) / (2 * delta)
    A = 1j * np.sum(np.conj(g[0] * C) * slope, axis=1)
    assert np.max(abs(A.imag)) < 1e-6
    return A.real.mean() * G


w0 = wannier(0, 0)
x0, width0 = centre_width(w0)
norm = np.sum(abs(w0)**2) * dx
neighbour = abs(np.sum(np.conj(w0) * np.roll(w0, per_cell)) * dx)
assert abs(norm - 1) < 1e-8 and neighbour < 1e-8

phi0 = connection_phase(0, 0)
phi_loop = loop_phase(n_k)
assert abs(x0 - a * phi0 / (2 * np.pi)) < 1e-6
assert abs(x0 - a * phi_loop / (2 * np.pi)) < 1e-5
assert abs(x0) > 0.005                 # the test case is not trivial

gauge_rows = []
for winding, wobble in [(0, 0), (0, 1), (1, 0), (1, 1), (-2, 1)]:
    mean, width = centre_width(wannier(winding, wobble))
    phase = connection_phase(winding, wobble)
    # central differences of the gauge factor limit the accuracy here
    assert abs(mean - a * phase / (2 * np.pi)) < 1e-5
    assert abs(mean - x0 - winding * a) < 1e-6
    gauge_rows.append((winding, wobble, phase, mean, width))
assert gauge_rows[1][4] > width0 + 0.01     # the wobble does change the shape
assert np.max(abs(wannier(1, 0) - np.roll(w0, per_cell))) < 1e-8


# ---- A gauge with a jump at the zone edge: slow tails ---------------------
def cell_weight(w, n):
    inside = (x >= (n - 0.5) * a - dx / 4) & (x < (n + 0.5) * a - dx / 4)
    return np.sum(abs(w[inside])**2) * dx


w_half = wannier(0.5, 0)
tail10, tail20 = cell_weight(w_half, 10), cell_weight(w_half, 20)
tail_ratio = tail10 / tail20
# inverse-square law measured from the half-cell shift; finite k mesh: 1 %
assert abs(tail_ratio / (19.5 / 9.5)**2 - 1) < 0.04
smooth_tail10 = cell_weight(w0, 10)
assert smooth_tail10 < 1e-8 * tail10


# ---- Finite open chain: no Bloch states, no wavevector --------------------
def open_chain(cells, v2=V2, force=0.0):
    """Filled states between hard walls; force is e times field, eV/nm.

    A positive value (field along +x) pulls the electrons towards -x.
    """
    h = a / 200
    pos = -cells * a / 2 + h * np.arange(1, 200 * cells)
    pot = -V1 * np.cos(G * pos) + v2 * np.sin(2 * G * pos) + force * pos
    vec = eigh_tridiagonal(2 * kinetic / h**2 + pot,
                           np.full(len(pos) - 1, -kinetic / h**2),
                           select='i', select_range=(0, cells - 1))[1]
    return pos, vec, (vec.T * pos) @ vec


def middle_centre(force):
    X = open_chain(15, V2, force)[2]
    return np.linalg.eigvalsh(X)[7]


pos, vec, X = open_chain(15)
chain_centres = np.linalg.eigvalsh(X)
x_chain = chain_centres[7]
chain_spacing = chain_centres[8] - chain_centres[7]
assert abs(x_chain - x0) < 5e-5        # finite-difference grid error
assert abs(chain_spacing - a) < 5e-5

# ---- Switching: V2 -> -V2 with the gap open -------------------------------
path = np.linspace(V2, -V2, 17)
path_centres = np.array([loop_phase(60, v) for v in path]) * a / (2 * np.pi)
path_gaps = [np.diff(solve(G / 2, v)[0][:2])[0] for v in path]
assert np.max(abs(np.diff(path_centres))) < a / 10 and min(path_gaps) > 2
dx_switch = path_centres[-1] - path_centres[0]
assert abs(dx_switch + 2 * x0) < 1e-4
dipole_change = [np.trace(open_chain(n, -V2)[2]) - np.trace(open_chain(n)[2])
                 for n in (9, 15)]
dx_chain = (dipole_change[1] - dipole_change[0]) / 6
assert abs(dx_chain - dx_switch) < 2e-4
P = -2 * x0 / (a * S) * to_uC
P_switch = -2 * dx_switch / (a * S) * to_uC
P_quantum = 2 / S * to_uC

# ---- Sizes of neglected effects -------------------------------------------
gap = path_gaps[0]
all_levels = np.array([solve(k)[0][:2] for k in ks])
assert abs(all_levels[:, 1].min() - all_levels[:, 0].max() - gap) < 0.01
response = 0.0
for k in ks:
    E, c = solve(k)
    velocity = c[:, 1:].conj().T @ (2 * kinetic * (k + G * m_index) * c[:, 0])
    response -= 2 * np.sum(abs(velocity)**2 / (E[1:] - E[0])**3) / n_k
response_chain = (middle_centre(0.02) - middle_centre(-0.02)) / 0.04
assert abs(response_chain / response - 1) < 0.01
field = 2.0                                             # MV/cm
field_V_nm = field * 0.1
shift_field = response * field_V_nm
P_field = -2 * shift_field / (a * S) * to_uC

film = 10.0                                             # nm
temperature = 300.0                                     # K
kT = const.k * temperature / e
boltzmann = np.exp(-gap / (2 * kT))
core_move = 0.05                                        # nm
P_core = 2 * core_move / (a * S) * to_uC
depolarising = abs(P) * 1e-2 / const.epsilon_0 * 1e-8   # MV/cm

form = np.mean(np.sum(C[:, :-1].conj() * C[:, 1:], axis=1))
middle = (pos > -a / 2 + 1e-9) & (pos < a / 2 + 1e-9)
density = np.sum(vec[middle]**2, axis=1)
form_chain = np.sum(density * np.exp(-1j * G * pos[middle]))
assert abs(form - form_chain) < 1e-3
hartree = 2 * (e / const.epsilon_0 * 1e9) * 2 * abs(form) / (a * S * G**2)
x_no_hartree = loop_phase(60, V2, V1 + hartree) * a / (2 * np.pi)

# ---- Output ---------------------------------------------------------------
print(f"lattice constant a = {a} nm, area per chain S = {S} nm^2")
print(f"potential V1 = {V1} eV, V2 = {V2} eV")
print(f"gap above the filled band = {gap:.3f} eV")
print(f"norm of w = {norm:.8f}, overlap with neighbour = {neighbour:.1e}")
print(f"Berry phase from A(k) = {phi0:.5f} rad")
print(f"Berry phase from overlaps, {n_k} k points = {phi_loop:.5f} rad")
print(f"Berry phase from overlaps, 8 k points = {loop_phase(8):.5f} rad")
print(f"a*phi/(2 pi) = {a * phi0 / (2 * np.pi):.6f} nm")
print(f"centre by quadrature of w = {x0:.6f} nm")
print(f"centre from open chain of 15 cells = {x_chain:.6f} nm")
print(f"spacing of open-chain centres = {chain_spacing:.6f} nm")
print("gauge: winding, wobble (0 no, 1 yes), phase, centre, rms width")
for winding, wobble, phase, mean, width in gauge_rows:
    print(f"  {winding:2d}, {wobble}, {phase:.4f} rad, "
          f"{mean:.5f} nm, {width:.5f} nm")
print(f"half winding: weight in cell 10 = {tail10:.3e}")
print(f"half winding: weight in cell 20 = {tail20:.3e}")
print(f"ratio = {tail_ratio:.3f}, inverse-square law {(19.5/9.5)**2:.3f}")
print(f"smooth gauge: weight in cell 10 (numerical floor) = {smooth_tail10:.1e}")
print(f"switching V2 to -V2: centre moves {dx_switch:.5f} nm")
print(f"same from dipoles of open chains = {dx_chain:.5f} nm")
print(f"smallest gap on the switching path = {min(path_gaps):.3f} eV")
print(f"electronic polarization at +V2 = {P:.3f} uC/cm2")
print(f"change on switching = {P_switch:.3f} uC/cm2")
print(f"polarization quantum 2e/S = {P_quantum:.2f} uC/cm2")
print("neglected effects:")
print(f"cores moved by {core_move} nm: {P_core:.2f} uC/cm2")
print(f"field {field} MV/cm: centre moves {shift_field:.2e} nm")
print(f"  which adds {P_field:.4f} uC/cm2")
print(f"response per eV/nm: formula {response:.6f} nm")
print(f"response per eV/nm: open chain {response_chain:.6f} nm")
print(f"voltage across {film} nm film = {field_V_nm * film:.2f} V")
print(f"kT at {temperature} K = {kT:.5f} eV")
print(f"exp(-gap/2kT) = {boltzmann:.1e}")
print(f"unscreened depolarising field = {depolarising:.1f} MV/cm")
print(f"first Hartree harmonic of the pair = {hartree:.3f} eV")
print(f"centre if the cosine term grew by that much = {x_no_hartree:.5f} nm")
print("all assertions hold")
```

Printed output:

```
lattice constant a = 0.5 nm, area per chain S = 0.25 nm^2
potential V1 = 6.0 eV, V2 = 2.0 eV
gap above the filled band = 5.728 eV
norm of w = 1.00000000, overlap with neighbour = 4.4e-17
Berry phase from A(k) = -0.16433 rad
Berry phase from overlaps, 400 k points = -0.16433 rad
Berry phase from overlaps, 8 k points = -0.16472 rad
a*phi/(2 pi) = -0.013077 nm
centre by quadrature of w = -0.013077 nm
centre from open chain of 15 cells = -0.013079 nm
spacing of open-chain centres = 0.500000 nm
gauge: winding, wobble (0 no, 1 yes), phase, centre, rms width
   0, 0, -0.1643 rad, -0.01308 nm, 0.07541 nm
   0, 1, -0.1643 rad, -0.01308 nm, 0.36210 nm
   1, 0, 6.1189 rad, 0.48692 nm, 0.07541 nm
   1, 1, 6.1189 rad, 0.48692 nm, 0.36210 nm
  -2, 1, -12.7307 rad, -1.01308 nm, 0.36210 nm
half winding: weight in cell 10 = 1.125e-03
half winding: weight in cell 20 = 2.685e-04
ratio = 4.188, inverse-square law 4.213
smooth gauge: weight in cell 10 (numerical floor) = 1.1e-26
switching V2 to -V2: centre moves 0.02615 nm
same from dipoles of open chains = 0.02616 nm
smallest gap on the switching path = 5.657 eV
electronic polarization at +V2 = 3.352 uC/cm2
change on switching = -6.705 uC/cm2
polarization quantum 2e/S = 128.17 uC/cm2
neglected effects:
cores moved by 0.05 nm: 12.82 uC/cm2
field 2.0 MV/cm: centre moves -3.51e-04 nm
  which adds 0.0900 uC/cm2
response per eV/nm: formula -0.001756 nm
response per eV/nm: open chain -0.001756 nm
voltage across 10.0 nm film = 2.00 V
kT at 300.0 K = 0.02585 eV
exp(-gap/2kT) = 7.8e-49
unscreened depolarising field = 37.9 MV/cm
first Hartree harmonic of the pair = 2.397 eV
centre if the cosine term grew by that much = -0.01202 nm
all assertions hold
```
